\section*{Linear-Response Hubbard Parameter and the Subtraction of Band-Structure Curvature}

\section{Definitions and conventions}

Let $\rho$ be the one-particle density matrix of a density-functional ground state with a fixed electron number, and let $P_I$ project on a localized orbital (or shell) of site $I$. The site occupation is $n_I=\mathrm{Tr}(P_I\rho)$. A probe adds $\sum_I\alpha_I n_I$ to the energy, so a positive $\alpha_I$, an energy, raises the level of site $I$.

Two static responses are needed:
\begin{equation}
\chi_{IJ}=\frac{dn_I}{d\alpha_J}\Big|_{\text{self-consistent}},\qquad
\chi^0_{IJ}=\frac{dn_I}{d\alpha_J}\Big|_{\text{frozen potential}} .
\end{equation}
For $\chi$ the Hartree and exchange-correlation potential follows the density until convergence. For $\chi^0$ it keeps its unperturbed converged value: one adds the probe, diagonalizes once and reads the occupations before the potential is updated. Raising a level empties it, so the diagonal elements are negative. The result to be derived is
\begin{equation}
U_{IJ}=\left[(\chi^0)^{-1}-\chi^{-1}\right]_{IJ},
\label{eq:U}
\end{equation}
whose diagonal element is the Hubbard parameter. I assume a gapped, stable ground state, clamped ions, fixed projectors, and responses that can be inverted on the chosen sites.

\section{Simple case: one electron on two orbitals}

Take a d orbital at energy $\Delta$, a p orbital at zero, and hopping of magnitude $t$. With d occupation $n$, the real state has amplitudes $\sqrt n$ and $\sqrt{1-n}$. Choosing their relative sign to lower the energy gives
\begin{equation}
E_0(n)=\Delta n-2t\,g,\qquad g=\sqrt{n(1-n)} .
\end{equation}
Since $g'=(1-2n)/(2g)$,
\begin{equation}
g''=-\frac1g-\frac{(1-2n)^2}{4g^3}
=-\frac{4n(1-n)+(1-2n)^2}{4g^3}=-\frac1{4g^3},
\end{equation}
so $E_0''=t/(2g^3)$. This is positive although the electron interacts with nothing. At the minimum, $\Delta=t(1-2n)/g$. With $S=\sqrt{\Delta^2+4t^2}$ this gives $n=\frac12(1-\Delta/S)$ and $g=t/S$, hence
\begin{equation}
E_0''=\frac{S^3}{2t^2}.
\end{equation}
The probe replaces $\Delta$ by $\Delta+\alpha$, so
\begin{equation}
\chi^0=\frac{dn}{d\Delta}=-\frac12\left(\frac1S-\frac{\Delta^2}{S^3}\right)
=-\frac{2t^2}{S^3}=-\frac1{E_0''} .
\end{equation}
The negative inverse of the bare response, $-1/\chi^0$, is therefore the curvature due to hybridization.

Now add a mean-field energy $\frac12\sum_{ij}\delta n_iF_{ij}\delta n_j$, measured from the ground state. Charge conservation gives $\delta n_p=-\delta n$, and the added energy is
\begin{equation}
\tfrac12K\delta n^2,\qquad K=F_{dd}-2F_{dp}+F_{pp}.
\end{equation}
The d level moves relative to the p level by $K\delta n$. Self-consistency reads $\delta n=\chi^0(\alpha+K\delta n)$, and division by $\chi^0\delta n$ gives
\begin{equation}
\frac1{\chi^0}=\frac1\chi+K,\qquad K=\frac1{\chi^0}-\frac1\chi .
\end{equation}

This case also shows why the subtraction is physically right. A single electron has no partner to repel. If $\Delta$ and $t$ are its true parameters, its true constrained energy is $E_0(n)$, curvature included. The term $\frac12K\delta n^2$ is the spurious part. A correction that cancelled the whole curvature $-1/\chi$ would also remove the cost of changing the hybridization, which is real.

\section{Many electrons and many sites}

\subsection{Total curvature}

Define $G(\alpha)=\min_\rho\{E[\rho]+\sum_I\alpha_In_I\}$. At the minimum the change of $\rho$ contributes nothing to first order, so $\partial G/\partial\alpha_I=n_I$ and $\chi=\partial^2G/\partial\alpha\partial\alpha$. Thus $\chi$ is symmetric. It has no positive eigenvalue, because a minimum of functions linear in $\alpha$ is concave.

The energy at prescribed occupations is $E(n)=G-\sum_I\alpha_In_I$. Its derivative is
\begin{equation}
\frac{\partial E}{\partial n_J}
=\sum_I\left(\frac{\partial G}{\partial\alpha_I}-n_I\right)
\frac{\partial\alpha_I}{\partial n_J}-\alpha_J=-\alpha_J ,
\end{equation}
because the bracket vanishes. A second derivative gives
\begin{equation}
\frac{\partial^2E}{\partial n_I\partial n_J}=-(\chi^{-1})_{IJ}.
\label{eq:total}
\end{equation}

\subsection{Band-structure curvature}

Expand the functional about its ground state $\rho_g$:
\begin{equation}
E[\rho]=E[\rho_g]+\mathrm{Tr}(h\,\delta\rho)
+\tfrac12(\delta\rho|F|\delta\rho)+\dots
\label{eq:expand}
\end{equation}
Here $h$ is the converged Kohn--Sham Hamiltonian, $F$ is the Hartree-exchange-correlation kernel, and $(A|B)=\mathrm{Tr}(A^\dagger B)$. The term with $h$ does not vanish at second order, because $\rho$ must remain a projector on occupied orbitals.

To see this, mix each occupied orbital $i$ with empty orbitals $a$ through small real amplitudes $c_{ai}$. The weight $c_{ai}^2$ moves from $\varepsilon_i$ to $\varepsilon_a$. With $p_{ai}=\langle a|P_I|i\rangle$,
\begin{equation}
\mathrm{Tr}(h\delta\rho)=\sum_{ai}c_{ai}^2(\varepsilon_a-\varepsilon_i),\qquad
\delta n_I=2\sum_{ai}c_{ai}p_{ai},
\end{equation}
each to leading order. Minimizing the first at fixed $\delta n_I$, with multiplier $\mu$, gives $c_{ai}=\mu p_{ai}/(\varepsilon_a-\varepsilon_i)$. First-order perturbation theory with the probe gives the same amplitudes with $\mu=-\alpha_I$, hence
\begin{equation}
\chi^0_{II}=-2\sum_{ai}\frac{p_{ai}^2}{\varepsilon_a-\varepsilon_i}.
\end{equation}
It follows that $\delta n_I=-\mu\chi^0_{II}$, and the band energy is
\begin{equation}
\sum_{ai}\frac{\mu^2p_{ai}^2}{\varepsilon_a-\varepsilon_i}
=-\frac{\mu^2\chi^0_{II}}2=-\frac{\delta n_I^2}{2\chi^0_{II}} .
\end{equation}
Its curvature is $-1/\chi^0_{II}$. For several sites, the Legendre argument of the previous subsection, applied to $\mathrm{Tr}(h\rho)$ with $h$ frozen, gives $-(\chi^0)^{-1}$. Subtracting this from Eq.~\eqref{eq:total} leaves Eq.~\eqref{eq:U}.

\section{What the difference contains}

Changing a site occupation also changes the charge on other orbitals, so $U$ need not equal the bare kernel $F_{dd}$. Moreover, the total and band energies are in general minimized by different density matrices at the same $n$. To identify the interaction that $U$ contains, let $\mathcal P\alpha=\sum_I\alpha_IP_I$, so that $\mathcal P^\dagger\delta\rho=\delta n$. Let $X_0$ be the complete bare response, $\delta\rho=X_0v$, for any change $v$ of potential. Then $\chi^0=\mathcal P^\dagger X_0\mathcal P$. Define
\begin{equation}
L=X_0\mathcal P(\chi^0)^{-1},\qquad Q=X_0-L\chi^0L^\dagger .
\end{equation}
$L$ is the charge pattern that accompanies a unit occupation change without interaction. $Q$ is the bare response that remains when the site occupations are held fixed. Direct substitution gives
\begin{equation}
\mathcal P^\dagger L=1,\qquad Q\mathcal P=0,\qquad \mathcal P^\dagger Q=0 .
\end{equation}

The total potential is $v=\mathcal P\alpha+F\delta\rho$, so
\begin{equation}
\delta\rho=X_0v=Qv+L\chi^0L^\dagger v .
\end{equation}
Acting with $\mathcal P^\dagger$ gives $\delta n=\chi^0L^\dagger v$. Also $Qv=QF\delta\rho$, since $Q\mathcal P=0$. Therefore
\begin{equation}
\delta\rho=QF\delta\rho+L\delta n
\quad\Rightarrow\quad \delta\rho=(1-QF)^{-1}L\delta n .
\end{equation}
The inverse exists if the system is stable at fixed site occupations. Inserting $v$ into $\delta n=\chi^0L^\dagger v$, with $L^\dagger\mathcal P=1$, gives
\begin{equation}
(\chi^0)^{-1}\delta n=\alpha+L^\dagger F\delta\rho .
\end{equation}
Since $\alpha=\chi^{-1}\delta n$,
\begin{equation}
U=L^\dagger WL,\qquad W=F(1-QF)^{-1}.
\label{eq:LWL}
\end{equation}

So $U$ is the interaction energy coefficient of the whole charge pattern, screened by rearrangements that leave the site occupations unchanged. Without interaction, $F=0$ gives $U=0$, while the raw curvature $-(\chi^0)^{-1}$ stays finite. For the two-orbital case $L=(1,-1)$ and $Q=0$, and Eq.~\eqref{eq:LWL} returns $K$.

The value depends on which sites are constrained. The diagonal of the matrix expression holds the other Hubbard sites fixed; the scalar $1/\chi^0_{II}-1/\chi_{II}$ lets them relax.

\section{Limit: a weakly hybridized chain}

Consider alternating d and p orbitals with filled p states. To leading order in $t/\Delta$, each of the two p neighbours gives the d orbital a weight $t^2/\Delta^2$. Thus $n_d=2t^2/\Delta^2$, and differentiation with respect to $\Delta$ gives
\begin{equation}
\chi^0_{dd}=-\frac{4t^2}{\Delta^3},\qquad
-\frac1{\chi^0_{dd}}=\frac{\Delta^3}{4t^2}.
\end{equation}
Coupling between different d sites needs more hops and drops out here. The pattern $L$ is $1$ on the d orbital and $-\frac12$ on each neighbour, while $Q$ vanishes as $t^2$. Hence
\begin{equation}
U\to F_{dd}-2F_{dp}+\tfrac12(F_{pp}+F_{pp'}),
\label{eq:weak}
\end{equation}
where $p$ and $p'$ are the two neighbours. The band curvature diverges and $U$ does not.

For numbers I use a kernel with an on-site value and a Coulomb tail,
\begin{equation}
F_{ij}=\left[\left(\frac2{F_{ii}+F_{jj}}\right)^2+
\left(\frac{4\pi\epsilon_0\epsilon r_{ij}}{e^2}\right)^2\right]^{-1/2},
\end{equation}
with $F_{dd}=6$ eV, $F_{pp}=5$ eV, $\epsilon=3$ and bond length 0.20 nm. This gives $F_{dp}=2.200$ eV and $F_{pp'}=1.167$ eV, so Eq.~\eqref{eq:weak} predicts
\begin{equation}
U\to6-4.399+\tfrac12(5+1.167)=4.684\ \text{eV}.
\end{equation}
At $\Delta=4$ eV and $t=0.05$ eV, the full linear-response calculation gives a band curvature of 6416 eV against the limit of 6400 eV, and $U=4.684$ eV.

\section{Test by constrained minimization}

Equation~\eqref{eq:total} can be tested without a probe. Put two electrons in one d and two p orbitals, with hoppings 1.3 and 0.91 eV. The density matrix is $\rho=1-uu^T$, where $u$ is the normalized hole vector. Fixing $n_d$ fixes $u_d^2=1-n_d$ and leaves one angle, which distributes the hole over the ligands. Minimizing over this angle and taking second differences in $n_d$ gives 26.43 eV for the band energy and 31.33 eV for the total. Their difference is 4.892 eV, the same as the value from the two responses.

Equation~\eqref{eq:LWL} explains this number. At fixed $n_d$ the band energy is lowest when the ligand amplitudes of $u$ are proportional to the hoppings. The pattern on the ligands is then $-t_i^2/(t_1^2+t_2^2)$, or $-0.671$ and $-0.329$. The unscreened energy coefficient is
\begin{equation}
L^\dagger FL=6-4.399+5(0.671^2+0.329^2)
+2(0.671)(0.329)(1.167)=4.909\ \text{eV}.
\end{equation}
The remaining $-0.017$ eV is screening by charge moving between the ligands at fixed $n_d$. With equal ligands symmetry forbids that motion, and the two-ligand cluster gives 4.684 eV even at $t=1.3$ eV, the value of Eq.~\eqref{eq:weak}.

\section{A chromium-oxide-like ring}

The next model is a ring of eight d--p cells with eight electrons in one spin channel. The d orbital stands for a majority-spin Cr e$_g$ orbital and the p orbital for its oxygen partner. The splitting is 4 eV and the hopping 1.3 eV. With an even number of cells, the alternating hopping signs of a p orbital can be absorbed in the signs of the orbitals. The ground-state d occupation is 0.1155.

Finite differences of occupations, with and without self-consistency, give for one site
\begin{equation}
\chi^0_{II}=-0.036957\ \text{eV}^{-1},\qquad
\chi_{II}=-0.031619\ \text{eV}^{-1}.
\end{equation}
The scalar definition then yields
\begin{equation}
U_{\rm scalar}=-27.06+31.63=4.57\ \text{eV}.
\end{equation}
The matrix definition gives $31.72-27.14=4.58$ eV, or $7.33\times10^{-19}$ J. Evaluating $L^\dagger WL$ from the kernel and the sum over transitions gives the same 4.58 eV. In this ring it matters little whether the other sites may relax.

The bare pattern places $-0.462$ electron on each neighbouring p orbital. The other d occupations are fixed and the total charge is conserved, so the remaining $-0.076$ sits on more distant p orbitals.

Most of the raw curvature is hybridization. This also sets the numerical demand: a 1\% error in $\chi^0_{II}$ alone shifts $1/\chi^0_{II}$ by 0.27 eV, about 6\% of $U$.

\subsection{Changing the band structure at fixed interaction}

With every element of $F$ held fixed, varying the hopping gives these matrix values:
\begin{center}
\begin{tabular}{cccc}
$t$ (eV) & band (eV) & total (eV) & $U$ (eV)\\
0.7 & 49.18 & 53.82 & 4.64\\
1.0 & 33.04 & 37.65 & 4.61\\
1.3 & 27.14 & 31.72 & 4.58
\end{tabular}
\end{center}
Between the first and last rows the total curvature falls by 22.1 eV and $U$ by 0.06 eV. An unsubtracted parameter would mainly report the hybridization, which is set by the hopping and the level splitting.

\subsection{What a correction should cancel}

Add $-\frac12U_{\rm scalar}(\delta n_I)^2$ to the functional on one site. The total curvature becomes
\begin{equation}
-\frac1{\chi_{II}}-U_{\rm scalar}=-\frac1{\chi^0_{II}},
\end{equation}
so the self-consistent response should return to the bare one. Repeating the self-consistent calculation gives $-0.036957$ eV$^{-1}$, as required. Had the full $-1/\chi_{II}$ been cancelled, the constrained energy would be flat to second order and the linear response would diverge.

The customary term $\frac12Un(1-n)$ for a single orbital has the same curvature, $-U$, but also a slope $U(\frac12-n)$. At $n=0.1155$ this raises the d level by about 1.8 eV before the occupations readjust. The ground state moves, and its new bare response need not equal the old one. That such a term improves a real, many-electron oxide is a modelling assumption; the derivation establishes which curvature comes from the functional's interaction.

\section{An oxygen vacancy}

Remove one p orbital and its electron, keeping the other elements of $h$ and $F$ fixed. The matrix definition gives
\begin{center}
\begin{tabular}{lccc}
d site & band (eV) & total (eV) & $U$ (eV)\\
beside vacancy & 38.90 & 45.10 & 6.20\\
far away & 27.14 & 31.72 & 4.58
\end{tabular}
\end{center}
Of the 13.4 eV rise in total curvature beside the vacancy, 11.8 eV is lost hybridization and 1.6 eV is a change of $U$.

The change of $U$ has a simple limit. With one ligand left, weak hopping gives $L=(1,-1)$ and
\begin{equation}
U\to F_{dd}-2F_{dp}+F_{pp}=6-4.40+5=6.60\ \text{eV}.
\end{equation}
Compensating charge concentrated on one ligand costs more than charge shared by two. By Eq.~\eqref{eq:LWL}, the difference from 6.20 eV comes from the wider charge pattern and the screening at finite hopping.

The model omits the vacancy's electrostatic potential and any electrons trapped there. Lowering the two adjacent d levels by 1 eV, as a crude substitute for the potential, leaves $U$ at 6.20 eV. This insensitivity is shown for that moderate shift only: a stronger potential, or one acting on all orbitals, can change $U$ and narrow the gap. Trapped electrons would need their own orbitals and are not covered by this estimate.

\section{Beside real chromium oxide}

Protective Cr$_2$O$_3$ scales form on alloys at temperatures around 1300 K. The parameters here are rough typical values, and the model gap of 4 eV is somewhat above the real gap of roughly 3 eV. The two are not of the same kind, since the real valence edge also has filled Cr t$_{2g}$ weight, which the model lacks. A $U$ of 4.6 eV lies in the range of a few eV commonly used for chromium oxides, but this agreement does not validate the chosen kernels. The clearest structural departure is coordination: Cr has six oxygen neighbours. Going from a two-ligand to a six-ligand cluster lowers $U$ from 4.68 to 3.94 eV for a single $z^2$ orbital, with hopping $t$ to the axial and $-t/2$ to the planar ligands. With both e$_g$ orbitals in the projector and 6 eV between them, the value is 3.70 eV.

The background permittivity matters about as much. With the on-site kernels fixed, $\epsilon=2$ gives 3.31 eV and $\epsilon=4$ gives 5.35 eV. The rise follows from Eq.~\eqref{eq:weak}: a larger $\epsilon$ weakens the attraction between the added d charge and the charge missing on its ligands, and this outweighs the weaker ligand--ligand term. This trend depends on keeping the on-site kernels fixed. If they too were reduced as $1/\epsilon$, every element of $F$ would scale as $1/\epsilon$ and $U$ would fall as $\epsilon$ grows. The value $\epsilon=3$ is a chosen background, not the measured electronic permittivity of Cr$_2$O$_3$, which is about 6 and already includes d--p transitions that the model treats explicitly.

The on-site kernels enter almost directly: a change of 1 eV in $F_{dd}$ moves $U$ by 0.94 eV, and in $F_{pp}$ by 0.37 eV. The following changes are smaller. Adding a minority-spin channel with its d level 3 eV higher changes $U$ by 0.01 eV. A bond 1\% longer, with hopping scaled as length$^{-3.5}$, adds 0.03 eV. A probe of $\pm0.5$ eV gives a scalar value of 4.69 instead of 4.57 eV, so it is no longer fully in the linear regime. A ring of 24 cells leaves 4.58 eV unchanged. At 1300 K, $kT=0.112$ eV and the intrinsic carrier factor $e^{-\Delta/2kT}$ is $1.8\times10^{-8}$ for the model gap; carriers from defects or dopants are not included. Ionic relaxation, Hund exchange and the rest of the d shell are also left out, so the model shows how a $U$ of a few eV follows from the chosen kernels; it does not predict the value for the real oxide.

\section{Where the construction fails}

If the projectors add up to the identity, an equal shift of all sites is a constant potential. It changes no occupation at fixed electron number, so both response matrices are singular. That combination must be excluded before inversion. What remains in the ring model is the kernel restricted to charge-conserving changes, with the compensating charge spread over all sites. With a Coulomb tail its diagonal depends on system size: with all d and p orbitals as sites, the d element is 4.07, 4.83 and 5.31 eV for 4, 8 and 16 cells.

If a site orbital lies wholly in the occupied or the empty space, every $p_{ai}$ vanishes and $\chi^0_{II}=0$. Close to this limit $U$ is a small difference of large numbers, as in the weakly hybridized chain. At an electronic instability that the site probe excites, $\chi$ diverges and linear response no longer describes a finite probe. An instability of another kind, such as spontaneous spin polarization under a spin-independent probe, can leave $\chi$ finite.

Finally, $U$ belongs to a functional, a set of projectors and a choice of constrained sites. Changing any of these changes the question, so a value should be carried from one calculation to another only when they agree. The main computed values are in the numerical output below.

\section*{Computed values}
\begin{verbatim}
ring: 8 d-p cells, 8 electrons, one spin channel
d-p splitting 4.0 eV, hopping 1.3 eV, bond 0.2 nm
on-site kernels d 6.0 eV, p 5.0 eV, permittivity 3.0
kernel between neighbouring d and p: 2.1996 eV
kernel between neighbouring p and p: 1.1668 eV
d occupation: 0.1155 electrons
bare response chi0, same site: -0.036957 1/eV
self-consistent response chi, same site: -0.031619 1/eV
matrix: band curvature: 27.1433 eV
matrix: total curvature: 31.7209 eV
matrix: U from measured responses: 4.5776 eV
matrix: U from dressed interaction: 4.5776 eV
matrix: U in joule (units of 1e-19 J): 7.3341 1e-19 J
matrix: intersite d-d element: 0.1517 eV
charge pattern on each neighbouring p: -0.4620 electrons
single site: band curvature: 27.0588 eV
single site: total curvature: 31.6261 eV
single site: U: 4.5673 eV
response after U correction: -0.036957 1/eV
cluster: band curvature by minimization: 26.4345 eV
cluster: total curvature by minimization: 31.3264 eV
cluster: U by minimization: 4.8919 eV
cluster: U by response: 4.8919 eV
weak hopping used: 0.05 eV
weak hopping: band curvature: 6416.0 eV
weak hopping: band curvature limit: 6400.0 eV
weak hopping: U: 4.6838 eV
weak hopping: U limit: 4.6841 eV
hopping 0.7 eV: band 49.182, total 53.821, U 4.638 eV
hopping 1.0 eV: band 33.039, total 37.646, U 4.607 eV
hopping 1.3 eV: band 27.143, total 31.721, U 4.578 eV
beside vacancy: band 38.895, total 45.095, U 6.200 eV
far from vacancy: band 27.144, total 31.722, U 4.578 eV
beside vacancy, adjacent d levels lowered 1 eV: U: 6.2003 eV
24-cell ring: U: 4.5775 eV
single-site U with probe of +/-0.5 eV: 4.6881 eV
minority spin added, d level 3.0 eV higher: U: 4.5873 eV
cluster with two ligands: U: 4.6841 eV
cluster with six ligands: U: 3.9380 eV
bond 1 percent longer, hopping as length^-3.5: U: 4.6106 eV
background permittivity 2: U: 3.3072 eV
background permittivity 4: U: 5.3498 eV
model band gap: 4.0000 eV
thermal energy at 1300 K: 0.1120 eV
carrier factor exp(-gap/2kT): 1.76e-08
\end{verbatim}
